# Kelvin's thermoelastic temperature change under adiabatic loading

## 1. Conventions and premises

Tensile stress is positive. Repeated indices are summed from 1 to 3. The stress $\sigma_{ij}$ and the small strain $\varepsilon_{ij}$ are symmetric. Energy, entropy and heat capacity are taken per unit volume of the unstressed reference state.

The derivation uses these premises:

1. Temperature, stress and strain are uniform in the body.
2. Strains are small, so that the work done on unit reference volume is $\sigma_{ij}\,d\varepsilon_{ij}$. No other kind of work is done.
3. The equilibrium state is fixed by $T$ and $\sigma_{ij}$, and the thermodynamic potentials are twice continuously differentiable.
4. Loading is reversible and no heat crosses the surface.
5. The state is thermally and mechanically stable: heat capacities are positive and the elastic energy is positive for every nonzero strain.

Premise 4 fixes the entropy, because a reversible change has $\delta q=T\,ds$, and $\delta q=0$ gives $ds=0$.

Two response functions are defined at constant stress, with all components held fixed:

$$\alpha_{ij}=\left(\frac{\partial\varepsilon_{ij}}{\partial T}\right)_\sigma,\qquad c_\sigma=T\left(\frac{\partial s}{\partial T}\right)_\sigma. \tag{1}$$

The first is the thermal expansion tensor. The second is the heat capacity per unit reference volume.

## 2. How entropy depends on stress

By premise 2, the first and second laws give for a reversible change

$$du=T\,ds+\sigma_{ij}\,d\varepsilon_{ij}. \tag{2}$$

The variables to be controlled are $T$ and $\sigma_{ij}$. A Legendre transformation therefore defines

$$g=u-Ts-\sigma_{ij}\varepsilon_{ij}. \tag{3}$$

Differentiate (3) and insert (2). The terms $T\,ds$ and $\sigma_{ij}\,d\varepsilon_{ij}$ cancel, which leaves

$$dg=-s\,dT-\varepsilon_{ij}\,d\sigma_{ij}. \tag{4}$$

The components $\sigma_{12}$ and $\sigma_{21}$ are not independent. To avoid a wrong factor of 2, vary the stress along a line,

$$\sigma_{ij}=\sigma^0_{ij}+\lambda n_{ij},$$

where $n_{ij}$ is a constant symmetric tensor and $\lambda$ a scalar with the unit of stress. On this line (4) becomes

$$dg=-s\,dT-(n_{ij}\varepsilon_{ij})\,d\lambda. \tag{5}$$

Now $g$ is a function of two independent variables. Its mixed second derivatives are equal by premise 3, so

$$\left(\frac{\partial s}{\partial\lambda}\right)_T=n_{ij}\left(\frac{\partial\varepsilon_{ij}}{\partial T}\right)_\lambda=n_{ij}\alpha_{ij}. \tag{6}$$

The last step holds because fixed $\lambda$ means fixed stress. With $d\sigma_{ij}=n_{ij}\,d\lambda$ and $n_{ij}$ arbitrary, every isothermal stress increment obeys

$$(ds)_T=\alpha_{ij}\,d\sigma_{ij}. \tag{7}$$

The sum runs over all nine index pairs, so each shear component enters twice.

## 3. The adiabat

Let both temperature and stress change. Definition (1) supplies the temperature part of $ds$, and (7) supplies the stress part:

$$ds=\frac{c_\sigma}{T}\,dT+\alpha_{ij}\,d\sigma_{ij}. \tag{8}$$

Setting $ds=0$ and solving for $dT$ gives

$$\boxed{\,dT=-\frac{T}{c_\sigma}\,\alpha_{ij}\,d\sigma_{ij}\,} \tag{9}$$

The same result follows from a path of two steps.

- **Load at constant temperature.** By (7) the body takes up the heat $T\alpha_{ij}\,d\sigma_{ij}$. If this quantity is negative, the body gives off heat.
- **Restore the entropy at constant stress.** The heat taken up must be withdrawn again. The temperature then changes by $-T\alpha_{ij}\,d\sigma_{ij}/c_\sigma$.

The end point has the new stress and the old entropy, so to first order it is the end point of the adiabatic path.

## 4. Isotropic and cubic solids

Take the unstressed state, or one under hydrostatic stress, so that the load does not lower the symmetry of the state at which $\alpha_{ij}$ is evaluated. A symmetry rotation $R$ leaves the expansion tensor unchanged:

$$\alpha=R\,\alpha\,R^{\mathsf T}. \tag{10}$$

For a cubic crystal of point group $m\bar3m$, choose axes along the cube edges and apply three rotations of the group.

- The half-turn about $x_3$ reverses the signs of $\alpha_{13}$ and $\alpha_{23}$. By (10) both vanish.
- The half-turn about $x_1$ reverses the sign of $\alpha_{12}$. It vanishes too.
- The threefold rotation about the body diagonal permutes the axes cyclically. By (10) the three diagonal components are equal.

Hence

$$\alpha_{ij}=\alpha\,\delta_{ij}, \tag{11}$$

where $\alpha$ is the linear expansion coefficient. An isotropic solid has all these rotations among its symmetries, so (11) holds for it as well.

Let $\rho$ be the mass per unit reference volume and $c_p$ the heat capacity per unit mass at constant stress, so that $c_\sigma=\rho c_p$. Since $\delta_{ij}\,d\sigma_{ij}=d\sigma_{kk}$, equation (9) reduces to

$$\boxed{\,dT=-\frac{\alpha T}{\rho c_p}\,d\sigma_{kk}\,} \tag{12}$$

The trace decides the outcome for each type of load:

| Load | $d\sigma_{kk}$ | $dT$ |
|---|---|---|
| Uniaxial stress $d\sigma$ | $d\sigma$ | $-\alpha T\,d\sigma/(\rho c_p)$ |
| Equal biaxial stress $d\sigma$ | $2\,d\sigma$ | $-2\alpha T\,d\sigma/(\rho c_p)$ |
| Hydrostatic pressure $dp$ | $-3\,dp$ | $+3\alpha T\,dp/(\rho c_p)$ |
| Pure shear | $0$ | $0$ |

Three consequences follow.

**Sign.** Since $T$, $\rho$ and $c_p$ are positive, uniaxial tension cools the solid if $\alpha>0$ and warms it if $\alpha<0$. Compression reverses both statements.

**Direction.** For uniaxial stress along a unit vector $m$, $d\sigma_{ij}=m_im_j\,d\sigma$ and the trace is $d\sigma$. The first-order temperature change of a cubic crystal therefore does not depend on the crystal direction of the load.

**Role of symmetry in shear.** Suppose instead that $\alpha_{11}\neq\alpha_{22}$, and apply $d\sigma_{11}=-d\sigma_{22}=d\tau$. Equation (9) then gives $dT=-(T/c_\sigma)(\alpha_{11}-\alpha_{22})\,d\tau$, which is not zero. The null result for every pure shear thus rests on (11), not on the absence of a trace alone.

## 5. The same effect in terms of strain

When the strain is controlled, the heat capacity at constant strain appears. It is

$$c_\varepsilon=T\left(\frac{\partial s}{\partial T}\right)_\varepsilon .$$

For a cubic crystal, subtract the thermal part from the strain increment:

$$d\eta_{ij}=d\varepsilon_{ij}-\alpha\,\delta_{ij}\,dT .$$

This remainder is the isothermal elastic response to $d\sigma_{ij}$. With isothermal elastic constants, Hooke's law for the first normal component reads

$$d\sigma_{11}=C_{11}\,d\eta_{11}+C_{12}(d\eta_{22}+d\eta_{33}),$$

and the other two follow by cyclic permutation. Adding the three gives

$$d\sigma_{kk}=3B\,(d\varepsilon_{kk}-3\alpha\,dT),\qquad 3B=C_{11}+2C_{12}. \tag{13}$$

Here $B$ is the isothermal bulk modulus, because $d\sigma_{kk}=-3\,dp$ and $dT=0$ turn (13) into $dp=-B\,d\varepsilon_{kk}$.

Insert (13) and (11) in (8):

$$ds=\left(\frac{c_\sigma}{T}-9B\alpha^2\right)dT+3B\alpha\,d\varepsilon_{kk}. \tag{14}$$

At constant strain the last term vanishes. Comparison with the definition of $c_\varepsilon$ gives

$$c_\sigma=c_\varepsilon+9B\alpha^2T. \tag{15}$$

The difference is quadratic in $\alpha$. It is therefore positive for negative expansion as well as for positive expansion.

Setting $ds=0$ in (14) gives the strain form of the effect:

$$dT=-\frac{3B\alpha T}{c_\varepsilon}\,d\varepsilon_{kk}. \tag{16}$$

**Consequence for stiffness.** Under uniaxial stress along a cube edge, the longitudinal strain is $d\varepsilon_{11}=S_{11}\,d\sigma+\alpha\,dT$. The isothermal compliance follows by inverting Hooke's law. The two transverse strains are equal, $\eta_{22}=\eta_{33}$, and zero transverse stress requires

$$C_{12}\,\eta_{11}+(C_{11}+C_{12})\,\eta_{22}=0 .$$

Eliminating $\eta_{22}$ from the equation for $\sigma_{11}$ yields

$$S_{11}=\frac{C_{11}+C_{12}}{(C_{11}-C_{12})(C_{11}+2C_{12})}. \tag{17}$$

Substitute $dT$ from (12):

$$\left(\frac{d\varepsilon_{11}}{d\sigma}\right)_s=S_{11}-\frac{\alpha^2T}{c_\sigma}. \tag{18}$$

The adiabatic compliance is smaller than the isothermal one for either sign of $\alpha\neq0$. With $\alpha>0$, tension cools the body and cooling contracts it. With $\alpha<0$, tension warms the body and warming contracts it.

## 6. The sign in terms of lattice vibrations

This section adds one premise: the entropy depends on temperature and volume through a single ratio,

$$s=\phi\!\left(\frac{\theta}{T}\right),$$

where $\theta$ is a characteristic vibration temperature that depends on the volume strain. Define

$$\gamma=-\frac{d\ln\theta}{d\varepsilon_{kk}}. \tag{19}$$

Write $\phi'$ for the derivative of $\phi$ with respect to its argument. Then

$$c_\varepsilon=T\left(\frac{\partial s}{\partial T}\right)_\varepsilon=-\frac{\theta}{T}\,\phi',\qquad
\left(\frac{\partial s}{\partial\varepsilon_{kk}}\right)_T=-\gamma\,\frac{\theta}{T}\,\phi'=\gamma c_\varepsilon .$$

Equation (14) gives $3B\alpha$ for the second derivative. Equating the two expressions,

$$\gamma=\frac{3B\alpha}{c_\varepsilon}. \tag{20}$$

Since $B$ and $c_\varepsilon$ are positive, $\gamma$ and $\alpha$ have the same sign. Equation (16) becomes

$$\frac{dT}{T}=-\gamma\,d\varepsilon_{kk}=\frac{d\theta}{\theta}. \tag{21}$$

At constant entropy the ratio $\theta/T$ is constant, so temperature follows the vibration scale. If $\alpha<0$, then $\gamma<0$ and $\theta$ rises when the volume grows. The temperature rises with it, and this is the warming in tension.

## 7. What remains in pure shear

Equation (12) states that the temperature change in pure shear has no term linear in the load. The next order can be found from the potential $g$. Start from zero stress and apply $\sigma_{12}=\sigma_{21}=\tau$ in cube axes.

The conjugate strain is $n_{ij}\varepsilon_{ij}=2\varepsilon_{12}$. By (11) the thermal strain has no such component. With linear elasticity $2\varepsilon_{12}=J(T)\,\tau$, where $J=1/C_{44}$, integration of (5) at constant temperature gives

$$g(T,\tau)=g_0(T)-\tfrac12J(T)\,\tau^2 .$$

The entropy is minus the temperature derivative of $g$:

$$s(T,\tau)=s_0(T)+\tfrac12J'(T)\,\tau^2. \tag{22}$$

Let the adiabat start at $T_0$ with $\tau=0$, and set $T=T_0+\Delta T$. To second order in $\tau$, the condition $s(T,\tau)=s_0(T_0)$ reads

$$\frac{c_\sigma}{T_0}\,\Delta T+\tfrac12J'(T_0)\,\tau^2=0,$$

so that

$$\Delta T=-\frac{T_0J'(T_0)}{2c_\sigma}\,\tau^2. \tag{23}$$

This term is even in $\tau$: reversing the shear does not reverse it. It vanishes if the shear compliance does not depend on temperature.

## 8. Illustration: silicon with negative expansion

**Task.** A thermally insulated silicon crystal at 80 K is loaded reversibly in tension along a cube edge, from zero stress to $\sigma=$ 100 MPa. Find the temperature change for a model with negative thermal expansion.

**Inputs.** Compiled values are $C_{11}=$ 165.64 GPa and $C_{12}=$ 63.94 GPa (Oses 2018), and a Debye temperature $\theta_D=$ 645 K (Råsander 2015). Their temperatures are not stated, and the model takes them as constants. Two further parameters are assumed: a constant linear expansion coefficient $\alpha=$ −0.5 ppm/K and an atomic density $n=$ 5 × 10²² cm⁻³. The atomic mass is 28.085 amu. The results below are those of this model.

**Model.** Measure strain from the unstressed state at the starting temperature $T_0$. Take the free energy per unit volume as

$$f=f_D(T)+\tfrac12C_{ijkl}\varepsilon_{ij}\varepsilon_{kl}-3B\alpha(T-T_0)\,\varepsilon_{kk}. \tag{24}$$

Its strain derivative is the stress, and the trace reproduces (13) in integrated form:

$$\varepsilon_{kk}=\frac{\sigma_{kk}}{3B}+3\alpha(T-T_0).$$

Its temperature derivative gives $s=s_D(T)+3B\alpha\,\varepsilon_{kk}$. Hence $c_\varepsilon=T\,ds_D/dT$, which is the Debye heat capacity.

**Heat capacity.** A harmonic oscillator of angular frequency $\omega$ has, with $x=\hbar\omega/k_BT$, the entropy

$$k_B\left[\frac{x}{e^x-1}-\ln(1-e^{-x})\right].$$

Applying $T\,d/dT$ gives its heat capacity $k_Bx^2e^x/(e^x-1)^2$. The Debye spectrum has $3n$ modes per unit volume, distributed as $\omega^2$ up to $k_B\theta_D/\hbar$. With $y=\theta_D/T_0$ the sum over modes is

$$c_\varepsilon=\frac{9nk_B}{y^3}\int_0^{y}\frac{x^4e^x}{(e^x-1)^2}\,dx. \tag{25}$$

Here $y=$ 8.06, and (25) gives $c_\varepsilon=$ 2.81 × 10⁵ J/(m³ K).

**Correction to constant stress.** From (13), $B=$ 97.8 GPa. The difference in (15) is $9B\alpha^2T_0=$ 17.6 J/(m³ K), less than 1/1000 of $c_\varepsilon$. The sum is $c_\sigma=$ 2.81 × 10⁵ J/(m³ K). With $\rho=nm=$ 2.33 g/cm³, where $m$ is the atomic mass, this corresponds to $c_p=$ 120 J/(kg K).

**Temperature change.** For uniaxial stress $\sigma_{kk}=\sigma$. Equation (12), with its coefficients taken at $T_0$, gives

$$\Delta T=-\frac{\alpha T_0\sigma}{\rho c_p},$$

which is 14.3 mK. The sign is positive: the model crystal warms in tension.

**Check of the finite step.** Equation (12) is differential, whereas the load is finite. In the model, constant entropy between the two end states requires

$$s_D(T_0+\Delta T)-s_D(T_0)+9B\alpha^2\Delta T=-\alpha\sigma. \tag{26}$$

With the computed $\Delta T$, the left side is 50.0 J/(m³ K) and the right side is 50.0 J/(m³ K). They agree to within 1/1000, so the first-order result satisfies the entropy balance of the finite step to that accuracy.

**Strain.** The elastic part of the longitudinal strain is $S_{11}\sigma=$ 7.69 × 10⁻⁴. The thermal part is $\alpha\Delta T=$ −7.13 × 10⁻⁹. It is negative although the crystal warms, and it reduces the extension as (18) requires.

**Other loads.** Reversing the stress reverses the first-order result: compression of equal size changes the temperature by −14.3 mK. Adding an equal compressive stress along a second cube edge to the original tension makes the trace zero, and the first-order change vanishes. 

**Result.** For the assumed negative expansion coefficient, adiabatic tension of 100 MPa raises the temperature of the model crystal from 80 K by 14.3 mK.